# Curvature Decay of an Insulated Plate after Transient Heating: verification in Python

```python
# Transient heating and bending of a free plate, 0 < z < h.
# Result under test: late after heating stops, curvature decays with
# tau = h^2/(pi^2 D), if the first cosine mode is excited.
# Curvature = (12 alpha/h^3) * integral of (z-h/2) T dz.
# D: diffusivity, alpha: expansion, T: temperature rise.
# Flux enters at z=0; negative curvature: heated face convex.
import numpy as np
from scipy.integrate import quad, solve_ivp
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import jv, iv, jnp_zeros

# Rough room-temperature silicon values and chosen heating, SI units
h = 725e-6
radius = 5e-3
k = 148.0
rho = 2330.0
c_mass = 710.0
alpha = 2.6e-6
young, poisson = 130e9, 0.28
flux, pulse = 1.0e6, 2.0e-3
T_room = 300.0
C = rho * c_mass
D = k / C
M_s = young / (1 - poisson)
tau = h**2 / (np.pi**2 * D)
# Rough nickel-chromium heater film; resist_s: high-resistivity silicon
h_f, M_f, alpha_f, resist_f = 50e-9, 300e9, 13e-6, 1.1e-6
resist_s = 10.0
dt = 2.5e-6


def conduction_matrix(cells, loss=0.0):
    dz = h / cells
    L = np.zeros((cells, cells))
    for j in range(cells - 1):
        L[j, j] -= 1
        L[j + 1, j + 1] -= 1
        L[j, j + 1] += 1
        L[j + 1, j] += 1
    L *= D / dz**2
    L[0, 0] -= loss / (C * dz)
    L[-1, -1] -= loss / (C * dz)
    return L


def centres(cells):
    return (np.arange(cells) + 0.5) * h / cells


def slope_curvature(T):
    u = centres(len(T)) - h / 2
    return alpha * (u @ T) / (u @ u)


def simulate(cells, total, heat_time, q_front, q_back=0.0, start=None):
    L = conduction_matrix(cells)
    one = np.eye(cells)
    left = one - dt / 2 * L
    step = np.linalg.solve(left, one + dt / 2 * L)
    source = np.zeros(cells)
    source[0] = q_front / (C * h / cells)
    source[-1] += q_back / (C * h / cells)
    kick = np.linalg.solve(left, dt * source)
    T = np.zeros(cells) if start is None else start.copy()
    count, heated = round(total / dt), round(heat_time / dt)
    history = [(slope_curvature(T), T[0], T[-1], T.mean())]
    for i in range(count):
        T = step @ T
        if i < heated:
            T = T + kick
        history.append((slope_curvature(T), T[0], T[-1], T.mean()))
    return np.arange(count + 1) * dt, np.array(history), T


odd = np.arange(1, 800, 2)


def series_curvature(t):
    t = np.atleast_1d(t)[:, None]
    after = np.exp(-odd**2 * np.maximum(t - pulse, 0) / tau)
    total = ((after - np.exp(-odd**2 * t / tau)) / odd**4).sum(axis=1)
    return -48 * alpha * flux * tau / (np.pi**2 * C * h**2) * total


def fitted_time(t, kappa, begin, end):
    use = (t >= begin - dt / 4) & (t <= end + dt / 4)
    return -1 / np.polyfit(t[use], np.log(np.abs(kappa[use])), 1)[0]


def energy_curvature(z, weight, modulus, free_strain):
    # Weighted least squares is minimization of the elastic energy
    root = np.sqrt(weight * modulus)
    basis = np.column_stack([np.ones_like(z), (z - h / 2) / h])
    fit = np.linalg.lstsq(basis * root[:, None], free_strain * root,
                          rcond=None)[0]
    return fit[1] / h


# Moment formula against energy minimization, for an uneven profile
x, w = np.polynomial.legendre.leggauss(40)
z_s, w_s = h * (x + 1) / 2, h * w / 2


def profile(z):
    return 3 * np.exp(-4 * z / h) + np.sin(5 * z / h)


moment = quad(lambda z: (z - h / 2) * profile(z), 0, h,
              epsabs=1e-18, epsrel=1e-10)[0]
k_energy = energy_curvature(z_s, w_s, M_s + 0 * z_s, alpha * profile(z_s))
assert abs(12 * alpha * moment / h**3 / k_energy - 1) < 1e-8

# Thin-film term against energy minimization of the two-layer plate
z_f, w_f = h_f * (x - 1) / 2, h_f * w / 2
k_two = energy_curvature(
    np.r_[z_f, z_s], np.r_[w_f, w_s],
    np.r_[M_f + 0 * z_f, M_s + 0 * z_s],
    np.r_[alpha_f + 0 * z_f, alpha + 0 * z_s])
film_per_K = -6 * M_f * h_f * (alpha_f - alpha) / (M_s * h**2)
# Tolerance covers terms of relative order film/plate thickness
assert abs(k_two / film_per_K - 1) < 2e-3

# First moments of the insulated modes, in units of h^2
for n in range(1, 6):
    value = quad(lambda s: (s - 0.5) * np.cos(n * np.pi * s), 0, 1)[0]
    assert abs(value - ((-1)**n - 1) / (n * np.pi)**2) < 1e-10

# Grid refinement and late decay time
fit_a, fit_b = pulse + 1.2e-3, pulse + 2.4e-3
grid_rows = []
for cells in (30, 60, 120):
    t, hist, T_end = simulate(cells, 5e-3, pulse, flux)
    measured = fitted_time(t, hist[:, 0], fit_a, fit_b)
    error = measured / tau - 1
    expected = (np.pi / cells)**2 / 12
    # The margin covers the small time-step error
    assert abs(error / expected - 1) < 0.05
    rate = -np.linalg.eigvalsh(conduction_matrix(cells))[-2]
    formula = 4 * D * (cells / h)**2 * np.sin(np.pi / (2 * cells))**2
    assert abs(rate / formula - 1) < 1e-8
    grid_rows.append((cells, measured, error))
N = cells
kappa, front, back, mean = hist.T
steady = -alpha * flux / (2 * k)
series = series_curvature(t)
history_error = np.max(np.abs(kappa - series)) / abs(steady)
assert history_error < 5e-4
mean_formula = flux * pulse / (C * h)
assert abs(mean[-1] / mean_formula - 1) < 1e-9

# Long heating, then the instant of switching off
_, long_hist, T_long = simulate(N, 9e-3, 9e-3, flux)
assert abs(long_hist[-1, 0] / steady - 1) < 1e-5
off_rate = slope_curvature(conduction_matrix(N) @ T_long)
early_time = h**2 / (12 * D)
# Flux enters a whole cell, so this instant is first-order in 1/N
assert abs(-long_hist[-1, 0] / off_rate / early_time - 1) < 1.5 / N

# Exceptional cases: symmetric heating, even mode, third mode alone
_, sym, _ = simulate(N, 1e-3, 5e-4, flux, flux)
assert np.max(np.abs(sym[:, 0])) < 1e-9 * abs(steady)
even = np.cos(2 * np.pi * centres(N) / h)
_, even_hist, _ = simulate(N, 5e-4, 0, 0, start=even)
assert np.max(np.abs(even_hist[:, 0])) < 1e-9 * abs(steady)
third = np.cos(3 * np.pi * centres(N) / h)
t3, third_hist, _ = simulate(N, 2e-4, 0, 0, start=third)
tau3 = fitted_time(t3, third_hist[:, 0], 0, 2e-4)
assert abs(tau3 / (tau / 9) - 1) < 1e-3

# Heater film: undecaying plateau and its effect on the fit
film = film_per_K * front
plateau = film_per_K * mean[-1]
tau_raw = fitted_time(t, kappa + film, fit_a, fit_b)
tau_sub = fitted_time(t, kappa + film - plateau, fit_a, fit_b)
assert abs(tau_sub / tau - 1) < 2e-4
assert abs(tau_raw / tau - 1) > 10 * abs(tau_sub / tau - 1)

# Weak face losses, tested at an enlarged Biot number
biot_test = 0.01
lossy = -np.linalg.eigvalsh(conduction_matrix(N, biot_test * k / h))
clean = -np.linalg.eigvalsh(conduction_matrix(N))
assert abs(lossy[-1] * h**2 / D / (2 * biot_test) - 1) < 0.01
shift = (lossy[-2] - clean[-2]) * h**2 / D
assert abs(shift / (4 * biot_test) - 1) < 0.02
loss = 10.0
biot = loss * h / k
mean_time = C * h / (2 * loss)

# Lowest axisymmetric vibration of a free disc
root_x = brentq(lambda s: s * (jv(0, s) / jv(1, s) + iv(0, s) / iv(1, s))
                - 2 * (1 - poisson), 2.0, 3.6)
size = 7
K = np.zeros((size, size))
mass = np.zeros((size, size))
for i in range(size):
    for j in range(size):
        bend = 16 * i**2 * j**2 - (1 - poisson) * 4 * i * j * (
            2 * i + 2 * j - 2)
        K[i, j] = bend / max(2 * i + 2 * j - 2, 1)
        mass[i, j] = 1 / (2 * i + 2 * j + 2)
ritz = eigh(K, mass, eigvals_only=True)[1]**0.25
assert abs(ritz / root_x - 1) < 1e-4
wave = h * np.sqrt(young / (12 * rho * (1 - poisson**2)))
omega = root_x**2 * wave / radius**2
omega_wafer = root_x**2 * wave / 0.1**2
start_rate = -6 * alpha * flux / (C * h**2)
ring = abs(start_rate) / omega
sol = solve_ivp(
    lambda s, y: [y[1], omega**2 * (series_curvature(s)[0] - y[0])],
    (0, 6e-5), [0, 0], rtol=1e-8, atol=1e-10, max_step=2e-7)
ring_ode = np.max(np.abs(sol.y[0] - series_curvature(sol.t)))
# One oscillator driven by the uniform curvature, switch-on only.
# At the disc centre the lowest free mode rings about 1.5 times as much,
# and switch-off starts a second ringing of similar size.
# Diffusion during the first vibration changes this by a few percent
assert abs(ring_ode / ring - 1) < 0.10

# Rough temperature slopes: k ~ T^-1.3, heat capacity, expansion
i_end = round(pulse / dt)
D_drift = -(1.3 / T_room + 1.0e-3) * mean[-1]
alpha_drift = 2.5e-3 * front[i_end]
radial_time = radius**2 / (jnp_zeros(0, 1)[0]**2 * D)
leak = (resist_f / h_f) / (resist_s / h)
deflection = abs(kappa[i_end]) * radius**2 / 2

print(f"thickness {h*1e6:.0f} um, disc radius {radius*1e3:.1f} mm")
print(f"k {k:.0f} W/(m K), density {rho:.0f} kg/m3")
print(f"heat capacity {c_mass:.0f} J/(kg K), alpha {alpha*1e6:.1f} ppm/K")
print(f"Young {young/1e9:.0f} GPa, Poisson ratio {poisson:.2f}")
print(f"silicon biaxial modulus {M_s/1e9:.1f} GPa")
print(f"flux {flux/1e4:.0f} W/cm2, pulse {pulse*1e3:.1f} ms")
print(f"diffusivity {D*1e4:.4f} cm2/s")
print(f"tau = h^2/(pi^2 D): {tau*1e3:.5f} ms")
print(f"time step {dt*1e6:.1f} us")
print(f"fit window after pulse {(fit_a-pulse)*1e3:.1f} to "
      f"{(fit_b-pulse)*1e3:.1f} ms")
for cells, measured, error in grid_rows:
    print(f"{cells} cells: fitted time {measured*1e3:.5f} ms, "
          f"error {error*100:.4f} %")
print(f"steady curvature {steady*1e3:.4f} 1/km")
print(f"initial curvature rate {start_rate:.3f} 1/(m s)")
for ms in (0.1, 0.5, 1.0, 2.0, 2.5, 3.0, 4.0):
    i = round(ms * 1e-3 / dt)
    print(f"t {ms:.1f} ms: curvature simulated {kappa[i]*1e3:.5f}, "
          f"series {series[i]*1e3:.5f} 1/km")
print(f"largest history error {history_error*100:.4f} % of steady")
print(f"pulse end: front cell {front[i_end]:.3f} K, "
      f"back cell {back[i_end]:.3f} K")
print(f"final mean rise {mean[-1]:.4f} K")
print(f"apparent time at switch-off of long pulse {early_time*1e3:.4f} ms")
print(f"third mode alone: fitted time {tau3*1e3:.5f} ms")
print(f"film: {h_f*1e9:.0f} nm, modulus {M_f/1e9:.0f} GPa, "
      f"alpha {alpha_f*1e6:.0f} ppm/K")
print(f"film curvature at pulse end {film[i_end]*1e3:.5f} 1/km")
print(f"film curvature plateau {plateau*1e3:.5f} 1/km")
print(f"fit with film, plateau kept {tau_raw*1e3:.4f} ms")
print(f"fit with film, plateau subtracted {tau_sub*1e3:.5f} ms")
print(f"diffusivity drift at final mean rise {D_drift*100:.2f} %")
print(f"expansion drift at front peak {alpha_drift*100:.2f} %")
print(f"face loss coefficient {loss:.0f} W/(m2 K), Biot {biot:.2e}")
print(f"mean-temperature decay time {mean_time:.1f} s")
print(f"curvature rate shift at fixed loss coefficient {4*biot/np.pi**2*100:.5f} %")
print(f"radial equalization time {radial_time*1e3:.2f} ms")
print(f"film/silicon sheet-resistance ratio {leak*100:.2f} %")
print(f"disc deflection {deflection*1e9:.1f} nm, "
      f"over thickness {deflection/h:.2e}")
print(f"free-disc frequency root {root_x:.4f} (dimensionless)")
print(f"thin-plate disc vibration period {2*np.pi/omega*1e6:.2f} us")
print(f"200 mm wafer vibration period {2*np.pi/omega_wafer*1e3:.2f} ms")
print(f"one-oscillator ringing at switch-on {ring*1e3:.5f}, integrated "
      f"{ring_ode*1e3:.5f} 1/km")
print("checks complete")
```

Output:

```
thickness 725 um, disc radius 5.0 mm
k 148 W/(m K), density 2330 kg/m3
heat capacity 710 J/(kg K), alpha 2.6 ppm/K
Young 130 GPa, Poisson ratio 0.28
silicon biaxial modulus 180.6 GPa
flux 100 W/cm2, pulse 2.0 ms
diffusivity 0.8946 cm2/s
tau = h^2/(pi^2 D): 0.59529 ms
time step 2.5 us
fit window after pulse 1.2 to 2.4 ms
30 cells: fitted time 0.59583 ms, error 0.0913 %
60 cells: fitted time 0.59543 ms, error 0.0227 %
120 cells: fitted time 0.59532 ms, error 0.0056 %
steady curvature -8.7838 1/km
initial curvature rate -17.940 1/(m s)
t 0.1 ms: curvature simulated -1.44175, series -1.44191 1/km
t 0.5 ms: curvature simulated -5.04603, series -5.04626 1/km
t 1.0 ms: curvature simulated -7.16999, series -7.17016 1/km
t 2.0 ms: curvature simulated -8.48294, series -8.48300 1/km
t 2.5 ms: curvature simulated -3.60786, series -3.60767 1/km
t 3.0 ms: curvature simulated -1.55771, series -1.55756 1/km
t 4.0 ms: curvature simulated -0.29039, series -0.29033 1/km
largest history error 0.0025 % of steady
pulse end: front cell 3.246 K, back cell 0.886 K
final mean rise 1.6675 K
apparent time at switch-off of long pulse 0.4896 ms
third mode alone: fitted time 0.06617 ms
film: 50 nm, modulus 300 GPa, alpha 13 ppm/K
film curvature at pulse end -0.03201 1/km
film curvature plateau -0.01645 1/km
fit with film, plateau kept 0.6217 ms
fit with film, plateau subtracted 0.59532 ms
diffusivity drift at final mean rise -0.89 %
expansion drift at front peak 0.81 %
face loss coefficient 10 W/(m2 K), Biot 4.90e-05
mean-temperature decay time 60.0 s
curvature rate shift at fixed loss coefficient 0.00199 %
radial equalization time 19.03 ms
film/silicon sheet-resistance ratio 0.16 %
disc deflection 106.0 nm, over thickness 1.46e-04
free-disc frequency root 2.9931 (dimensionless)
thin-plate disc vibration period 10.77 us
200 mm wafer vibration period 4.31 ms
one-oscillator ringing at switch-on 0.03074, integrated 0.03024 1/km
checks complete
```
